# Shear stiffness and polarization rotation in a tetragonal ferroelectric: a program that tests the result

```python
"""Shear softening at the polarization-rotation instability of a tetragonal ferroelectric.

Result under test: with f = a P1^2/2 + c S5^2/2 - g P1 S5,
    constant-field shear modulus      cE = c - g^2/a
    stress-free inverse suscept.      aT = a - g^2/c
so cE and aT vanish together, while the clamped inverse susceptibility a = g^2/c > 0.
P1: transverse polarization, S5: engineering shear strain, c: modulus at constant P,
g = c44*Q44*Ps: bilinear coupling, Ps: spontaneous polarization along axis 3.
The tests use a full energy of three polarizations and six strains. SI units inside.
Material numbers are rough typical values for barium titanate.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq

# Rough typical coefficients of barium titanate
A12, A112, A123 = 3.2e8, 4.5e9, 4.9e9
Q11, Q12, Q44 = 0.11, -0.045, 0.06            # m^4/C^2, Q44 for engineering shear
C11, C12, C44 = 180e9, 96e9, 120e9            # Pa, at constant polarization
DENSITY = 6000.0                              # kg/m^3
KAPPA = 1e-10                                 # J m^3/C^2, gradient coefficient
T_USE = 298.15                                # K


def coefficients(T):
    return (3.3e5 * (T - 381), 4.7e6 * (T - 393) - 2.0e8,
            -5.5e7 * (T - 393) + 2.8e9)


def landau(p1, p2, p3, T):
    """Stress-free energy density as a function of polarization."""
    a1, a11, a111 = coefficients(T)
    x, y, z = p1**2, p2**2, p3**2
    return (a1 * (x + y + z) + a11 * (x**2 + y**2 + z**2)
            + A12 * (x * y + y * z + z * x) + a111 * (x**3 + y**3 + z**3)
            + A112 * (x**2 * (y + z) + y**2 * (z + x) + z**2 * (x + y))
            + A123 * x * y * z)


# Full energy F(P, S) and its exact derivatives
P = sp.symbols("P1:4")
S = sp.symbols("S1:7")
temp, q44 = sp.symbols("temp q44")
natural = [Q11 * P[i]**2 + Q12 * (P[(i + 1) % 3]**2 + P[(i + 2) % 3]**2)
           for i in range(3)]
natural += [q44 * P[1] * P[2], q44 * P[0] * P[2], q44 * P[0] * P[1]]
stiffness = np.diag([C11] * 3 + [C44] * 3)
for i in range(3):
    for j in range(3):
        if i != j:
            stiffness[i, j] = C12
misfit = [S[i] - natural[i] for i in range(6)]
energy = landau(*P, temp) + sum(
    stiffness[i, j] * misfit[i] * misfit[j] / 2
    for i in range(6) for j in range(6) if stiffness[i, j] != 0)
variables = list(P) + list(S)
gradient_expr = [sp.diff(energy, v) for v in variables]
hessian_expr = [[sp.diff(d, v) for v in variables] for d in gradient_expr]
arguments = variables + [temp, q44]
gradient_function = sp.lambdify(arguments, gradient_expr, "numpy")
hessian_function = sp.lambdify(arguments, hessian_expr, "numpy")


def spontaneous(T):
    a1, a11, a111 = coefficients(T)
    return np.sqrt((-a11 + np.sqrt(a11**2 - 3 * a1 * a111)) / (3 * a111))


def tetragonal_state(T):
    ps = spontaneous(T)
    return np.array([0, 0, ps, Q12 * ps**2, Q12 * ps**2, Q11 * ps**2, 0, 0, 0])


def hessian(T, coupling=Q44):
    return np.array(hessian_function(*tetragonal_state(T), T, coupling), float)


def constant_field_stiffness(H, wave_normal=None):
    """Relax polarization at fixed strain; a wave normal adds its own field."""
    hpp = H[:3, :3].copy()
    if wave_normal is not None:
        hpp += np.outer(wave_normal, wave_normal) / epsilon_0
    return H[3:, 3:] - H[3:, :3] @ np.linalg.solve(hpp, H[:3, 3:])


# Derived formulas
def inverse_free(T, a12=A12):
    x = spontaneous(T)**2
    return 2 * (coefficients(T)[0] + a12 * x + A112 * x**2)


def coupling_g(T, q=Q44):
    return C44 * q * spontaneous(T)


def inverse_clamped(T, q=Q44):
    return inverse_free(T) + coupling_g(T, q)**2 / C44


def modulus_field(T, q=Q44):
    return C44 - coupling_g(T, q)**2 / inverse_clamped(T, q)


def piezo_d15(T):
    return coupling_g(T) / (C44 * inverse_free(T))


def short_circuit_stress(T, shear):
    """Impose S5, relax all polarization components at zero field, return T5."""
    state = tetragonal_state(T)
    state[7] += shear
    for _ in range(40):
        slope = np.array(gradient_function(*state, T, Q44), float)[:3]
        curvature = np.array(hessian_function(*state, T, Q44), float)[:3, :3]
        state[:3] -= np.linalg.solve(curvature, slope)
    final = np.array(gradient_function(*state, T, Q44), float)
    assert np.max(np.abs(final[:3])) < 1e-3      # V/m, residual field
    return final[7]


def measured_modulus(T, shear=1e-6):
    return (short_circuit_stress(T, shear)
            - short_circuit_stress(T, -shear)) / (2 * shear)


def orthorhombic_component(T):
    a1, a11, a111 = coefficients(T)
    A, B, C = 2 * a1, 2 * a11 + A12, 2 * (a111 + A112)
    return np.sqrt((-B + np.sqrt(B**2 - 3 * A * C)) / (3 * C))


def phase_difference(T):
    p = orthorhombic_component(T)
    return landau(0, 0, spontaneous(T), T) - landau(p, 0, p, T)


T_rot = brentq(inverse_free, 200, 300, xtol=1e-11)
T_phase = brentq(phase_difference, 250, 300)
T_clamped = brentq(inverse_clamped, 100, T_rot)

# Formulas against the full energy, above the instability
for T in (T_USE, T_phase, T_rot + 5):
    H = hessian(T)
    balance = np.array(gradient_function(*tetragonal_state(T), T, Q44), float)
    assert np.max(np.abs(balance[:3])) < 1e-3 and np.max(np.abs(balance[3:])) < 1
    response = np.linalg.inv(H)
    assert np.isclose(H[0, 0], inverse_clamped(T), rtol=1e-8)
    assert np.isclose(-H[0, 7], coupling_g(T), rtol=1e-8)
    assert np.allclose(np.delete(H[0], [0, 7]), 0, atol=1e-3)
    assert np.isclose(1 / response[0, 0], inverse_free(T), rtol=1e-6)
    assert np.isclose(response[0, 7], piezo_d15(T), rtol=1e-6)
    assert np.isclose(1 / response[7, 7], modulus_field(T), rtol=1e-6)
    assert np.isclose(measured_modulus(T), modulus_field(T), rtol=1e-4)
    e15 = -np.linalg.solve(H[:3, :3], H[:3, 7])[0]
    assert np.isclose(e15, coupling_g(T) / inverse_clamped(T), rtol=1e-8)

# At the instability: zero short-circuit modulus, positive clamped curvature
residual_modulus = measured_modulus(T_rot)
assert abs(residual_modulus) / C44 < 1e-5
assert np.min(np.linalg.eigvalsh(hessian(T_rot)[:3, :3])) > 1e7


def scaled_modes(T):
    H = hessian(T)
    root = np.sqrt(np.diag(H))
    values, vectors = np.linalg.eigh(H / np.outer(root, root))
    return values, vectors, root


assert scaled_modes(T_rot + 1)[0][0] > 0 > scaled_modes(T_rot - 1)[0][0]
assert measured_modulus(T_rot - 1) < 0 < inverse_clamped(T_rot - 1)
values, vectors, root = scaled_modes(T_rot)
assert np.max(np.abs(values[:2])) < 1e-8 and values[2] > 1e-3
soft_mode = vectors[:, :2] @ vectors[0, :2] / root
mode_ratio = soft_mode[7] / soft_mode[0]
assert np.isclose(mode_ratio, Q44 * spontaneous(T_rot), rtol=1e-6)

# Linear law near the instability
free_slope = (inverse_free(T_rot + 0.01) - inverse_free(T_rot - 0.01)) / 0.02
modulus_slope = C44**2 / coupling_g(T_rot)**2 * free_slope
assert np.isclose(measured_modulus(T_rot + 0.05) / 0.05, modulus_slope, rtol=0.01)

# Control: without the coupling the modulus does not soften
H_control = hessian(T_rot + 1, 0.0)
assert np.isclose(H_control[0, 0], inverse_free(T_rot + 1), rtol=1e-6)
assert np.isclose(constant_field_stiffness(H_control)[4, 4], C44, rtol=1e-10)


# Plane waves with their own electrostatic field; lattice rotation is left out
# (for the wave along x it would lower the modulus by a further 0.5 GPa or so)
def wave_matrix(T, n):
    strain_map = np.array([[n[0], 0, 0], [0, n[1], 0], [0, 0, n[2]],
                           [0, n[2], n[1]], [n[2], 0, n[0]], [n[1], n[0], 0]])
    return strain_map.T @ constant_field_stiffness(hessian(T), n) @ strain_map


along_z = wave_matrix(T_rot, np.array([0.0, 0.0, 1.0]))
along_x = wave_matrix(T_rot, np.array([1.0, 0.0, 0.0]))
modulus_depolarized = C44 - coupling_g(T_rot)**2 / (
    inverse_clamped(T_rot) + 1 / epsilon_0)
assert abs(along_z[0, 0]) / C44 < 1e-8
assert np.isclose(along_x[2, 2], modulus_depolarized, rtol=1e-8)
assert max(abs(along_z[0, 1]), abs(along_z[0, 2]),
           abs(along_x[2, 0]), abs(along_x[2, 1])) / C44 < 1e-8


# Gradient energy: formula against a solution on a periodic grid
def modulus_wavelength(T, wavelength):
    q = 2 * np.pi / wavelength
    return C44 - coupling_g(T)**2 / (inverse_clamped(T) + KAPPA * q**2)


short_wave, points = 10e-9, 400
step = short_wave / points
shape = np.cos(2 * np.pi * np.arange(points) / points)
identity = np.eye(points)
laplacian = (np.roll(identity, 1, 0) + np.roll(identity, -1, 0)
             - 2 * identity) / step**2
polarization = np.linalg.solve(inverse_clamped(T_rot) * identity
                               - KAPPA * laplacian, coupling_g(T_rot) * shape)
grid_modulus = 2 * np.mean((C44 * shape - coupling_g(T_rot) * polarization) * shape)
assert np.isclose(grid_modulus, modulus_wavelength(T_rot, short_wave), rtol=1e-3)
ultrasound = 100e-6
q_ultrasound = 2 * np.pi / ultrasound
ultrasound_modulus = C44 * KAPPA * q_ultrasound**2 / (
    inverse_clamped(T_rot) + KAPPA * q_ultrasound**2)
assert np.isclose(ultrasound_modulus, modulus_wavelength(T_rot, ultrasound),
                  rtol=0, atol=C44 * 1e-10)

# Equilibrium phase on each side of the transition, by search over polarization
axis = np.linspace(0, 0.36, 73)
px, py, pz = np.meshgrid(axis, axis, axis, indexing="ij")
for T, nonzero in ((T_phase + 3, 1), (T_phase - 3, 2)):
    best = np.argmin(landau(px, py, pz, T))
    found = np.array([px.flat[best], py.flat[best], pz.flat[best]])
    assert np.count_nonzero(found) == nonzero
assert T_clamped < T_rot < T_phase < T_USE

# Size of further neglected effects
finite_shear = 1e-3
secant_change = short_circuit_stress(T_USE, finite_shear) / finite_shear \
    / modulus_field(T_USE) - 1
rotation_share = spontaneous(T_USE) / 2 / (
    coupling_g(T_USE) / inverse_clamped(T_USE))
T_shifted = brentq(lambda T: inverse_free(T, 1.05 * A12), 180, 300)

print("Inputs: rough typical values for barium titanate, T in K")
print("alpha1 = 3.3e5 (T-381) V m/C; at 298.15 K: %.3e" % coefficients(T_USE)[0])
print("alpha11 = 4.7e6 (T-393) - 2.0e8 V m^5/C^3; at 298.15 K: %.3e"
      % coefficients(T_USE)[1])
print("alpha111 = -5.5e7 (T-393) + 2.8e9 V m^9/C^5; at 298.15 K: %.3e"
      % coefficients(T_USE)[2])
print("alpha12 = %.2e V m^5/C^3" % A12)
print("alpha112, alpha123 = %.2e, %.2e V m^9/C^5" % (A112, A123))
print("Q11, Q12, Q44 = %.3f, %.3f, %.3f m^4/C^2" % (Q11, Q12, Q44))
print("c11, c12, c44 at constant P = %.0f, %.0f, %.0f GPa"
      % (C11 / 1e9, C12 / 1e9, C44 / 1e9))
print("density = %.0f kg/m^3; kappa = %.1e J m^3/C^2" % (DENSITY, KAPPA))
print("Characteristic temperatures")
print("tetragonal-orthorhombic transition = %.1f K" % T_phase)
print("rotation instability, stress-free = %.1f K" % T_rot)
print("clamped inverse susceptibility zero (extrapolated) = %.1f K" % T_clamped)
for label, T in (("temperature of use", T_USE), ("phase transition", T_phase),
                 ("10 K above instability", T_rot + 10),
                 ("1 K above instability", T_rot + 1)):
    print("State: %s, T = %.2f K" % (label, T))
    print("  Ps = %.2f uC/cm2; g = %.3f GV/m"
          % (spontaneous(T) * 100, coupling_g(T) / 1e9))
    print("  inverse susceptibility free, clamped = %.3f, %.3f 1e7 V m/C"
          % (inverse_free(T) / 1e7, inverse_clamped(T) / 1e7))
    print("  relative permittivity free, clamped = %.0f, %.0f"
          % (1 + 1 / (epsilon_0 * inverse_free(T)),
             1 + 1 / (epsilon_0 * inverse_clamped(T))))
    print("  cE formula, imposed shear = %.3f, %.3f GPa"
          % (modulus_field(T) / 1e9, measured_modulus(T) / 1e9))
    print("  d15 = %.0f pC/N; e15 = %.1f C/m^2; k^2 = %.4f"
          % (piezo_d15(T) * 1e12, coupling_g(T) / inverse_clamped(T),
             coupling_g(T)**2 / (C44 * inverse_clamped(T))))
    print("  shear speed along z = %.0f m/s" % np.sqrt(modulus_field(T) / DENSITY))
print("At the rotation instability")
print("Ps = %.2f uC/cm2; g = %.3f GV/m"
      % (spontaneous(T_rot) * 100, coupling_g(T_rot) / 1e9))
print("clamped inverse susceptibility = %.3f 1e7 V m/C; rel. permittivity = %.0f"
      % (inverse_clamped(T_rot) / 1e7, 1 + 1 / (epsilon_0 * inverse_clamped(T_rot))))
print("|cE|/c44 from imposed shear = %.1e" % abs(residual_modulus / C44))
print("soft mode S5/P1 = %.5f m^2/C" % mode_ratio)
print("slope of free inverse susceptibility = %.3e V m/(C K)" % free_slope)
print("slope of cE = %.3f GPa/K" % (modulus_slope / 1e9))
print("Neglected or excluded effects")
print("cE/c44 left at the first-order transition = %.3f"
      % (modulus_field(T_phase) / C44))
print("modulus with depolarizing field, without lattice rotation, wave along x = %.2f GPa"
      % (along_x[2, 2] / 1e9))
print("static gradient modulus at instability: 100 um wave %.2e GPa, 10 nm wave %.1f GPa"
      % (ultrasound_modulus / 1e9, grid_modulus / 1e9))
print("secant modulus change at S5 = 0.001, other strains held fixed, 298.15 K = %.2f %%" % (100 * secant_change))
print("lattice rotation share Ps/(2 e15), 298.15 K = %.2f %%" % (100 * rotation_share))
print("instability shift for alpha12 +5 %% = %.1f K" % (T_shifted - T_rot))
print("cE at 298.15 K for Q44 +10 %% = %.2f GPa" % (modulus_field(T_USE, 1.1 * Q44) / 1e9))
print("verified")
```

Running it gives:

```
Inputs: rough typical values for barium titanate, T in K
alpha1 = 3.3e5 (T-381) V m/C; at 298.15 K: -2.734e+07
alpha11 = 4.7e6 (T-393) - 2.0e8 V m^5/C^3; at 298.15 K: -6.458e+08
alpha111 = -5.5e7 (T-393) + 2.8e9 V m^9/C^5; at 298.15 K: 8.017e+09
alpha12 = 3.20e+08 V m^5/C^3
alpha112, alpha123 = 4.50e+09, 4.90e+09 V m^9/C^5
Q11, Q12, Q44 = 0.110, -0.045, 0.060 m^4/C^2
c11, c12, c44 at constant P = 180, 96, 120 GPa
density = 6000 kg/m^3; kappa = 1.0e-10 J m^3/C^2
Characteristic temperatures
tetragonal-orthorhombic transition = 282.2 K
rotation instability, stress-free = 235.6 K
clamped inverse susceptibility zero (extrapolated) = 181.2 K
State: temperature of use, T = 298.15 K
  Ps = 26.45 uC/cm2; g = 1.904 GV/m
  inverse susceptibility free, clamped = 3.413, 6.435 1e7 V m/C
  relative permittivity free, clamped = 3310, 1756
  cE formula, imposed shear = 63.648, 63.648 GPa
  d15 = 465 pC/N; e15 = 29.6 C/m^2; k^2 = 0.4696
  shear speed along z = 3257 m/s
State: phase transition, T = 282.24 K
  Ps = 26.68 uC/cm2; g = 1.921 GV/m
  inverse susceptibility free, clamped = 2.599, 5.674 1e7 V m/C
  relative permittivity free, clamped = 4347, 1991
  cE formula, imposed shear = 54.963, 54.963 GPa
  d15 = 616 pC/N; e15 = 33.9 C/m^2; k^2 = 0.5420
  shear speed along z = 3027 m/s
State: 10 K above instability, T = 245.65 K
  Ps = 27.06 uC/cm2; g = 1.948 GV/m
  inverse susceptibility free, clamped = 0.577, 3.740 1e7 V m/C
  relative permittivity free, clamped = 19569, 3021
  cE formula, imposed shear = 18.518, 18.518 GPa
  d15 = 2813 pC/N; e15 = 52.1 C/m^2; k^2 = 0.8457
  shear speed along z = 1757 m/s
State: 1 K above instability, T = 236.65 K
  Ps = 27.13 uC/cm2; g = 1.953 GV/m
  inverse susceptibility free, clamped = 0.058, 3.238 1e7 V m/C
  relative permittivity free, clamped = 194432, 3489
  cE formula, imposed shear = 2.153, 2.153 GPa
  d15 = 28022 pC/N; e15 = 60.3 C/m^2; k^2 = 0.9821
  shear speed along z = 599 m/s
At the rotation instability
Ps = 27.14 uC/cm2; g = 1.954 GV/m
clamped inverse susceptibility = 3.181 1e7 V m/C; rel. permittivity = 3551
|cE|/c44 from imposed shear = 3.6e-08
soft mode S5/P1 = 0.01628 m^2/C
slope of free inverse susceptibility = 5.813e+05 V m/(C K)
slope of cE = 2.193 GPa/K
Neglected or excluded effects
cE/c44 left at the first-order transition = 0.458
modulus with depolarizing field, without lattice rotation, wave along x = 119.97 GPa
static gradient modulus at instability: 100 um wave 1.49e-06 GPa, 10 nm wave 66.5 GPa
secant modulus change at S5 = 0.001, other strains held fixed, 298.15 K = 1.71 %
lattice rotation share Ps/(2 e15), 298.15 K = 0.45 %
instability shift for alpha12 +5 % = -4.1 K
cE at 298.15 K for Q44 +10 % = 57.93 GPa
verified
```
